# The Gunnarsson–Lundqvist theorem and its symmetry-dependent density functional

A ΔSCF calculation of the lowest triplet, or of the lowest state of some spatial symmetry, fixes the symmetry and minimizes an energy functional. One has to decide whether the functional made for the ground state may be used unchanged. The theorem below justifies the minimization, but with a functional that carries the symmetry label. In the two-electron model worked out later, the exact singlet functional evaluated at the exact triplet density gives a triplet energy 0.144 hartree too low.

## Setting and assumptions

Hartree atomic units are used. For \(N\) electrons let

\[
H_v=T+W+\sum_{i=1}^{N}v(\mathbf r_i),
\]

where \(T\) is the kinetic energy, \(W\) the electron repulsion and \(v\) a real, spin-independent potential. The density \(n\) integrates to \(N\), so a normalized state \(\Psi\) with density \(n\) has

\[
\langle\Psi|H_v|\Psi\rangle=\langle\Psi|T+W|\Psi\rangle+\int v\,n .
\tag{1}
\]

Fix a group \(G\) of rotations, reflections or translations, and let \(\mathcal V\) be a class of potentials invariant under all of \(G\). The label \(\Gamma\) stands for an irreducible representation of \(G\), a row of it, and the spin numbers \(S,M_S\). The states carrying this label form the sector \(\mathcal H_\Gamma\). If only spin is used as a label, \(G\) is trivial and \(v\) needs no spatial symmetry.

Define \(E_\Gamma[v]\) as the minimum of \(\langle H_v\rangle\) over normalized states in \(\mathcal H_\Gamma\). Three assumptions are made.

1. This minimum is attained for the potentials considered, and the integrals \(\int vn\) that occur are finite.
2. A sector-lowest eigenfunction does not vanish on a set of positive measure. It may have nodal surfaces. This is the unique-continuation property, which restricts how singular \(v\) may be.
3. The constrained minimum in equation (5) is attained whenever some state in the sector has the density in question.

## Lemma 1: a sector minimizer is an eigenstate

**Lemma 1.** If \(\Psi\in\mathcal H_\Gamma\) attains \(E_\Gamma[v]\), then \(H_v\Psi=E_\Gamma[v]\Psi\).

*Proof.* The operations of \(G\) preserve distances, so they commute with \(T\) and \(W\). They commute with the potential term because \(v\in\mathcal V\). Since \(H_v\) contains no spin operators, it also commutes with \(S^2\) and \(S_z\). Hence \(H_v\) maps \(\mathcal H_\Gamma\) into itself.

Write \(E=E_\Gamma[v]\) and vary \(\Psi\) by \(\epsilon\Phi\), with \(\Phi\in\mathcal H_\Gamma\) and \(\epsilon\) real. The quantity \(\langle\Psi+\epsilon\Phi|H_v-E|\Psi+\epsilon\Phi\rangle\) is nonnegative and vanishes at \(\epsilon=0\), so its linear term is zero:

\[
2\,\mathrm{Re}\,\langle\Phi|(H_v-E)\Psi\rangle=0 .
\]

Replacing \(\Phi\) by \(i\Phi\) removes the imaginary part as well. Thus \((H_v-E)\Psi\) is orthogonal to every vector of \(\mathcal H_\Gamma\). It also lies in \(\mathcal H_\Gamma\), so it is zero. ∎

## Lemma 2: potentials and densities move oppositely

**Lemma 2.** Let \(v,v'\in\mathcal V\), and let \(\Psi,\Psi'\) be lowest states of the same sector \(\Gamma\) for \(v\) and \(v'\), with densities \(n,n'\). If \(v-v'\) is not constant, then

\[
\int (v-v')(n-n')<0 .
\tag{2}
\]

*Proof.* Put \(w=v-v'\), \(E=E_\Gamma[v]\) and \(E'=E_\Gamma[v']\). Since \(\Psi'\) belongs to \(\mathcal H_\Gamma\), it is an allowed trial state for \(H_v\). Because \(H_v=H_{v'}+\sum_iw(\mathbf r_i)\),

\[
E\le\langle\Psi'|H_v|\Psi'\rangle=E'+\int w\,n' .
\tag{3}
\]

With the roles exchanged, \(H_{v'}=H_v-\sum_iw(\mathbf r_i)\) gives

\[
E'\le E-\int w\,n .
\tag{4}
\]

Adding (3) and (4) and cancelling \(E+E'\) leaves \(0\le\int w(n'-n)\), which is (2) with \(\le\) in place of \(<\).

Suppose that equality holds. The sum of two inequalities is an equality only if each one is, so (3) gives \(\langle\Psi'|H_v|\Psi'\rangle=E\). Then \(\Psi'\) is also a sector minimizer for \(v\), and Lemma 1 applies to it with both potentials:

\[
H_v\Psi'=E\Psi',\qquad H_{v'}\Psi'=E'\Psi' .
\]

Subtraction cancels \(T\) and \(W\):

\[
\Big[\sum_{i=1}^{N}w(\mathbf r_i)-(E-E')\Big]\Psi'=0 .
\]

By assumption 2 the bracket vanishes almost everywhere. Holding \(\mathbf r_2,\dots,\mathbf r_N\) fixed and moving \(\mathbf r_1\) shows that \(w\) is constant. This contradicts the hypothesis, so the inequality is strict. ∎

## The theorem

For each density \(n\) define

\[
F_\Gamma[n]=\min_{\Psi\in\mathcal H_\Gamma,\ \Psi\to n}\langle\Psi|T+W|\Psi\rangle ,
\tag{5}
\]

where \(\Psi\to n\) means that \(\Psi\) is normalized and has density \(n\). Set \(F_\Gamma[n]=+\infty\) if the sector contains no such state.

**Theorem.** Under the stated assumptions:

(a) The density of a lowest state of sector \(\Gamma\) determines \(v\) within \(\mathcal V\), up to a constant.

(b) For every \(v\) considered,

\[
E_\Gamma[v]=\min_n\Big\{F_\Gamma[n]+\int v\,n\Big\},
\tag{6}
\]

and the minimum is reached at the density of a lowest state of the sector.

(c) If \(E_\Gamma[v]\ne E_{\Gamma'}[v]\) for one \(v\) invariant under the symmetries used in both labels, then \(F_\Gamma\) and \(F_{\Gamma'}\) are different functionals.

*Proof.* (a) If \(n=n'\), the left side of (2) is zero. By Lemma 2, \(v-v'\) must then be constant.

(b) Every state of the sector has some density. The minimization over states can therefore be done in two stages, first at fixed \(n\) and then over \(n\). At fixed \(n\) the term \(\int vn\) in (1) is a constant, so the inner minimum is \(F_\Gamma[n]+\int vn\). The outer minimum is reached at the density of a sector minimizer.

(c) If \(F_\Gamma[n]=F_{\Gamma'}[n]\) for all \(n\), infinite values included, the right side of (6) is the same for both labels. Then \(E_\Gamma[v]=E_{\Gamma'}[v]\) for every such \(v\), against the hypothesis. ∎

**Remark on scope.** The label is part of the data in (a). The density fixes the potential once it is known to come from the lowest state of sector \(\Gamma\), and only among potentials with the common symmetry. A row of a degenerate representation may have a density less symmetric than \(v\), which does not affect the proof. Nor does degeneracy inside the sector, since no step used a unique minimizer. In that case one \(v\) may have several densities, but each of them still determines \(v\).

## How the label enters

**The domain alone can differ.** Take one electron on a line, in an even potential, with parity as label. Write \(\psi=\sqrt n\,e^{i\theta}\). Since \(|\psi'|^2=(n')^2/(4n)+n\theta'^2\), the kinetic energy is

\[
\frac12\int|\psi'|^2dx=\int\frac{(n')^2}{8n}\,dx+\frac12\int n\,\theta'^2dx .
\]

For an even density, the even function \(\sqrt n\) makes the last term zero. A function of finite kinetic energy on a line is continuous, and a continuous odd function vanishes at \(x=0\), so no allowed odd state has \(n(0)>0\). If \(n(0)=0\), the odd function \(\mathrm{sgn}(x)\sqrt n\) is continuous and its kinetic energy is the first term alone. The two functionals agree wherever both are finite, while the odd one is infinite for \(n(0)>0\). If this restriction is dropped, the minimization is free to fall to the even ground state.

**The value can differ at one density.** Take one electron in a plane, an axially symmetric potential, and the angular momentum \(m\) as label. Every state of the sector has the form \(\psi=\sqrt{n(\rho)}\,e^{i\chi(\rho)}e^{im\varphi}\), with \(\chi\) real. The radial derivative contributes \((n')^2/(4n)+n\chi'^2\) to \(|\nabla\psi|^2\), and the angular derivative contributes \(m^2n/\rho^2\). With the factor \(\tfrac12\) of the kinetic energy, the minimum has constant \(\chi\), and

\[
F_m[n]=\int\frac{|\nabla n|^2}{8n}+\frac{m^2}{2}\int\frac{n}{\rho^2}.
\tag{7}
\]

The second term is the kinetic energy of the circulating current, which the density does not show.

Let \(v=\tfrac12\omega^2\rho^2\). The lowest \(m=1\) state has radial part \(f=C\rho\,e^{-\omega\rho^2/2}\). Normalization requires

\[
2\pi C^2\int_0^\infty\rho^3e^{-\omega\rho^2}d\rho=\frac{\pi C^2}{\omega^2}=1,
\qquad C^2=\frac{\omega^2}{\pi}.
\]

The centrifugal term is

\[
\frac12\,2\pi C^2\int_0^\infty\rho\,e^{-\omega\rho^2}d\rho=\frac{\pi C^2}{2\omega}=\frac{\omega}{2}.
\]

Since \(f'=C(1-\omega\rho^2)e^{-\omega\rho^2/2}\), the first term of (7) is

\[
\pi C^2\int_0^\infty\rho\,(1-2\omega\rho^2+\omega^2\rho^4)e^{-\omega\rho^2}d\rho
=\pi C^2\Big(\frac1{2\omega}-\frac1\omega+\frac1\omega\Big)=\frac\omega2 .
\]

Hence \(F_0[n]=\omega/2\) and \(F_1[n]=\omega\) at the same density. For \(\omega=0.5\) hartree these are 0.25 and 0.50 hartree.

The potential depends on the label too. The radial equation for \(m=1\) is

\[
-\frac12\Big(f''+\frac{f'}{\rho}\Big)+\Big(\frac{1}{2\rho^2}+\frac{\omega^2\rho^2}{2}\Big)f=2\omega f .
\]

Read with \(m=0\), this is the equation for a state without angular momentum in the potential \(v+1/(2\rho^2)\). Its solution \(f\) is positive away from the origin, as a ground state is. One density thus belongs to \(v\) under the label \(m=1\) and to \(v+1/(2\rho^2)\) under \(m=0\). The second potential is singular at the origin and is meant in the sense of its energy expectation value, restricted to functions for which that value is finite.

## Two interacting electrons: singlet and triplet

A two-electron singlet has a symmetric spatial function, a triplet an antisymmetric one.

**Proposition.** For two electrons, \(F_{\rm S}[n]\le F_{\rm T}[n]\). If \(n\) is a singlet ground density of a potential whose singlet ground states are all nowhere zero, the inequality is strict.

*Proof.* If no triplet has density \(n\), the right side is infinite and nothing remains to be shown. Otherwise let \(\Psi\) be the triplet spatial function attaining \(F_{\rm T}[n]\). The function \(|\Psi|\) is symmetric, so it is an allowed singlet function. It has the same squared modulus, hence the same \(n\) and the same \(\langle W\rangle\). Where \(\Psi\ne0\), differentiating \(|\Psi|^2=\Psi^*\Psi\) gives

\[
|\Psi|\,\nabla|\Psi|=\mathrm{Re}(\Psi^*\nabla\Psi),
\qquad\text{so}\qquad \big|\nabla|\Psi|\big|\le|\nabla\Psi| .
\]

The kinetic energy therefore does not rise, and \(F_{\rm S}[n]\le F_{\rm T}[n]\).

Now let \(n\) be a singlet ground density of some \(v\), and suppose that equality holds. Then \(|\Psi|\) has energy \(F_{\rm S}[n]+\int vn=E_{\rm S}[v]\), so by Lemma 1 it is a singlet ground state, and by hypothesis it has no zeros. Equality also requires the two kinetic energies to agree, hence \(\mathrm{Im}(\Psi^*\nabla\Psi)=0\). This means that the phase of \(\Psi\) has zero gradient. With no zeros to separate regions, the phase is one constant, and \(\Psi\) is symmetric like \(|\Psi|\). That contradicts its antisymmetry. ∎

The absence of zeros is a hypothesis of the strict statement. For the grid model below it is shown directly. It would fail for a repulsion strong enough to force a node where the electrons meet.

**Remark on spin densities.** Using \(n_\uparrow\) and \(n_\downarrow\) as variables removes part of the label dependence, since their integrals reveal \(M_S\). It does not remove all of it. The singlet and the \(M_S=0\) triplet have spin functions \((\alpha\beta\mp\beta\alpha)/\sqrt2\), in which each electron is up or down with equal weight at every pair of positions. Both states have \(n_\uparrow=n_\downarrow=n/2\), yet their functionals differ by the Proposition.

## A model with two spin sectors

Place two electrons in a one-dimensional box of length 8 bohr, with

\[
v(x)=0.1x^2+0.1x,\qquad W=\frac{1}{\sqrt{1+(x_1-x_2)^2}} .
\]

These are model parameters. The linear term removes mirror symmetry, so spin is the only label. The problem is solved on 19 grid points, 0.40 bohr apart.

The theorem holds for this grid Hamiltonian in its own right. Expand a state in symmetric or antisymmetric pair functions labelled by ordered sites, \(i\le j\) for the singlet and \(i<j\) for the triplet. For any potential the off-diagonal elements of \(H\) in this basis are hopping terms, all negative or zero, and they connect every pair to every other in steps. If \(c\) is the coefficient vector of a lowest state, \(|c|\) has no higher energy and is a lowest state too, so by Lemma 1 it is an eigenvector. Were \(|c_a|=0\), row \(a\) of the eigenvalue equation would read \(\sum_b H_{ab}|c_b|=0\) with no positive term. Every neighbour of \(a\) would then vanish, and step by step all of \(c\). So sector-lowest functions have no zeros at pairs of different sites, nor, for the singlet, at equal sites. The last step of Lemma 2 then reads \(w_i+w_k=w_j+w_k\) for any \(k\ne i,j\), giving \(w_i=w_j\). For 40 random pairs of potentials in each sector, the sum corresponding to (2) was negative every time. The values closest to zero were −0.787 hartree for singlets and −0.443 hartree for triplets. Searching for the potential from the density, with the correct label, returned \(v\), up to a constant, with an error below \(10^{-12}\) hartree.

The lowest energies are \(E_{\rm S}=1.046\) and \(E_{\rm T}=1.283\) hartree. They differ by 0.237 hartree (6.4 eV), so part (c) already shows that the functionals differ. The finer grid, with spacing 0.25 bohr, shifts these energies by about 0.001 and 0.003 hartree.

**One density, two potentials.** A potential \(v'\) exists whose lowest singlet has the triplet density \(n_{\rm T}\) of \(v\). In the table \(v'-v\) is set to zero at \(x=0\).

| \(x\) (bohr) | \(n_{\rm S}\) (1/bohr) | \(n_{\rm T}\) (1/bohr) | \(v'-v\) (hartree) |
|---:|---:|---:|---:|
| −2.4 | 0.207 | 0.339 | −0.450 |
| −1.2 | 0.543 | 0.426 | −0.223 |
| 0.0 | 0.573 | 0.338 | 0.000 |
| 1.2 | 0.289 | 0.427 | −0.446 |
| 2.4 | 0.044 | 0.112 | −0.501 |

The triplet density has a dip at the centre, where the singlet density is large. To reproduce the dip, the singlet needs a potential that is raised at the centre relative to both sides. Over the whole grid \(v'-v\) varies by 0.709 hartree, so it is far from constant. Without the label, \(n_{\rm T}\) does not say which potential it came from.

**One density, two functional values.** All entries are in hartree. Differences quoted below were taken before rounding.

| Functional | \(F\) | kinetic | repulsion |
|:---|---:|---:|---:|
| \(F_{\rm S}[n_{\rm S}]\) | 0.799 | 0.211 | 0.588 |
| \(F_{\rm T}[n_{\rm S}]\) | 1.229 | 0.713 | 0.516 |
| \(F_{\rm S}[n_{\rm T}]\) | 0.714 | 0.261 | 0.454 |
| \(F_{\rm T}[n_{\rm T}]\) | 0.858 | 0.455 | 0.402 |

At \(n_{\rm T}\) the triplet has 0.195 hartree more kinetic energy and 0.051 hartree less repulsion, so

\[
F_{\rm T}[n_{\rm T}]-F_{\rm S}[n_{\rm T}]=0.195-0.051=0.144\ \text{hartree}=3.9\ \text{eV}.
\]

At \(n_{\rm S}\) the difference is \(0.502-0.072=0.430\) hartree. The label correction is thus itself a functional of the density and not a fixed shift. In both cases antisymmetry lowers the repulsion but costs more kinetic energy than it saves. The finer grid also gives 0.144 hartree at its own triplet density.

**The wrong label in an energy calculation.** With \(\int vn_{\rm T}=0.425\) hartree, the two functionals give

\[
F_{\rm T}[n_{\rm T}]+\int vn_{\rm T}=0.858+0.425=1.283\ \text{hartree},
\]
\[
F_{\rm S}[n_{\rm T}]+\int vn_{\rm T}=0.714+0.425=1.139\ \text{hartree}.
\]

The first is \(E_{\rm T}\). The second lies 0.144 hartree below \(E_{\rm T}\) and above \(E_{\rm S}\), and is the energy of neither state. Nor is it the minimum: by (6), minimizing further with \(F_{\rm S}\) leads down to \(E_{\rm S}=1.046\) hartree. The triplet functional at the singlet density gives \(1.229+0.247=1.476\) hartree, above \(E_{\rm T}\), as (6) requires.

For ΔSCF the theorem does not say that fixing the symmetry of the orbitals supplies the correct functional. Symmetry-adapted orbitals carry label dependence through their kinetic energy. In the one-electron examples above they carry all of it. The 0.144 hartree compares the full functionals \(F_{\rm S}\) and \(F_{\rm T}\), and is not the error of an orbital-based calculation, which the model does not compute. Whatever the orbitals miss must come from an exchange-correlation term that depends on \(\Gamma\). An approximation without such a term may still work well in a given case, but the theorem does not guarantee it.

## Why the state must be the lowest of its sector

Inequality (3) used \(\Psi'\) as a trial state that cannot fall below \(E\). For a higher state of the same sector, this bound is lost, and (2) can fail.

Take one electron in the same grid potential, with real eigenfunctions \(\psi_k\) and energies \(E_k\). No symmetry separates \(\psi_0\) from \(\psi_1\). Perturb \(v\) by \(\epsilon u\) with \(u=\psi_0/\psi_1\), which is finite because \(\psi_1\) vanishes at no grid point. Then \(u\psi_1=\psi_0\), so \(\langle\psi_k|u|\psi_1\rangle=\delta_{k0}\). First-order perturbation theory gives

\[
\psi_1(\epsilon)=\psi_1+\epsilon\sum_{k\ne1}\frac{\langle\psi_k|u|\psi_1\rangle}{E_1-E_k}\psi_k
=\psi_1+\frac{\epsilon\,\psi_0}{E_1-E_0}
\]

up to terms of order \(\epsilon^2\). The expectation value of \(u\) in this state changes at the rate

\[
\frac{d\langle u\rangle}{d\epsilon}\bigg|_{\epsilon=0}
=\frac{2\langle\psi_0|u|\psi_1\rangle}{E_1-E_0}=\frac{2}{E_1-E_0}>0 .
\tag{8}
\]

With \(E_0=0.19992\) and \(E_1=0.66065\) hartree this is \(2/0.46073=4.34\) per hartree, and finite differences of the density give the same value. For the ground state the same \(u\) gives −33.4 per hartree, with the sign that Lemma 2 demands.

Now compare the potentials \(v\pm\epsilon u\), whose first excited densities are \(n_\pm\). The potentials differ by \(2\epsilon u\), and \(\langle u\rangle\) differs by \(2\epsilon\) times the rate (8). To leading order in \(\epsilon\), the sum corresponding to (2) is

\[
2\epsilon\sum_i u_i\,(n_{+,i}-n_{-,i})=\frac{8\epsilon^2}{E_1-E_0}>0 ,
\]

where \(n_{\pm,i}\) are site occupations. Its sign is opposite to that in Lemma 2. This shows that the proof does not extend to such states. It does not by itself produce two different potentials with the same excited density. A ΔSCF solution that is a higher state of its own symmetry therefore needs a justification other than this theorem.

## What the check program prints

The listing is left out here. The program's output:

```
box length 8.0 bohr, 19 grid points, spacing 0.40 bohr
v = 0.1 x^2 + 0.1 x hartree (x in bohr)
lowest singlet energy E_S = 1.04626 hartree
lowest triplet energy E_T = 1.28312 hartree
E_T - E_S = 0.23686 hartree = 6.445 eV
largest sum (v-v')(n-n'), 40 singlet pairs: -0.787 hartree
largest sum (v-v')(n-n'), 40 triplet pairs: -0.443 hartree
error of v recovered from singlet density: 7.0e-14 hartree
error of v recovered from triplet density: 3.9e-13 hartree
v' = potential whose lowest SINGLET has the triplet density n_T
largest density mismatch: 4.2e-15 per bohr
x (bohr), n_S, n_T (per bohr), v, v'-v set to 0 at x=0 (hartree)
 -2.40   0.20692   0.33870    0.3360   -0.4503
 -1.20   0.54258   0.42558    0.0240   -0.2230
  0.00   0.57311   0.33820    0.0000    0.0000
  1.20   0.28908   0.42672    0.2640   -0.4464
  2.40   0.04391   0.11176    0.8160   -0.5009
max minus min of v'-v over the grid: 0.7092 hartree
F = <T+W>, kinetic part, repulsion part (hartree)
F_singlet[n_S]: 0.79927 0.21116 0.58811
F_triplet[n_S]: 1.22894 0.71267 0.51627
F_singlet[n_T]: 0.71423 0.26066 0.45357
F_triplet[n_T]: 0.85789 0.45546 0.40243
F_triplet - F_singlet at n_S: 0.42967 hartree
F_triplet - F_singlet at n_T: 0.14367 hartree = 3.909 eV
sum v n_T = 0.42523 hartree, sum v n_S = 0.24699 hartree
F_singlet[n_T] + sum v n_T = 1.13946 hartree
F_triplet[n_S] + sum v n_S = 1.47593 hartree
finer grid: 31 points, spacing 0.25 bohr
finer grid E_S = 1.04715, E_T = 1.28624 hartree
finer grid F_triplet - F_singlet at n_T: 0.14411 hartree
one electron, same v: E0 = 0.19992, E1 = 0.66065 hartree
d<u>/d(eps), u = psi0/psi1, ground state: -33.4306 per hartree
d<u>/d(eps), first excited state: 4.3410 per hartree
2/(E1-E0) = 4.3410 per hartree
planar oscillator, omega = 0.5 hartree, density of lowest m=1 state:
F_0[n] = 0.25000 hartree, F_1[n] = 0.50000 hartree
centrifugal term = 0.25000 hartree, energy = 1.00000 hartree
m=2 test density: direct kinetic energy 1.800733 hartree
m=2 test density: formula 0.775366 + 1.025366 hartree
cost of radial phase 0.3 rho^2: 0.472830 hartree
OK
```
